**Transfer length and resistance of a staggered transistor contact**

The program tests \(L_T=\sqrt{r_c/R_k}\) and \(R_C=\sqrt{r_cR_k}\coth(L_C/L_T)/W\), where \(r_c\) is the vertical contact resistivity, \(R_k\) the sheet resistance under the metal, and \(L_C\) and \(W\) the contact length and width. It asserts that resistor-ladder solutions reproduce the potential and current profiles, the crowding measures, the short and long limits, and the gate dependence. A complete source-channel-drain network tests the intercept obtained from a series of channel lengths, for equal and unequal sheet resistances. A two-dimensional film calculation tests the first-order change of the decay length due to lateral film conduction, and asserts that the contact resistance in the example changes by a relative amount smaller than the film-to-channel conductance ratio. A nonlinear boundary-value solution tests, for both signs, the finite-voltage correction that follows when the local channel voltage lowers or raises the gate-induced charge; the charge induced by the voltage across the film is left out. For the round model parameters the output gives a transfer length of 10 µm and a contact resistance of 22.1 kΩ, with the two contacts supplying about 31% of the device resistance.

## Verification by program

```python
"""Current crowding at a staggered thin-film-transistor contact.

Result under test:
    L_T = sqrt(r_c / R_k)
    R_C = sqrt(r_c * R_k) * coth(L_C / L_T) / W
r_c: vertical contact resistivity (interface plus film), ohm cm^2
R_k: sheet resistance of the channel under the contact, ohm per square
L_C, W: contact length and width, cm; L_T: transfer length, cm
R_C: edge voltage between channel and metal divided by total current, ohm
Formulas are compared with resistor networks, a two-dimensional film
calculation and a nonlinear boundary-value problem.
"""
import numpy as np
from scipy.integrate import solve_bvp
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve

UM = 1.0e-4  # one micrometre in cm

# Round model parameters, in cm, V, A, ohm and F
mobility = 0.5
gate_capacitance = 40e-9
overdrive = 25.0
thickness = 30e-7
r_interface = 1.25
sigma_z = 4e-6
sigma_x = 4e-4
width = 1000 * UM
contact_length = 15 * UM
channel_length = 50 * UM
drain_voltage = 0.5

r_film = thickness / sigma_z
r_c = r_interface + r_film
sheet = 1 / (mobility * gate_capacitance * overdrive)
transfer = np.sqrt(r_c / sheet)


def contact_formula(length, sheet_under=sheet):
    decay = np.sqrt(r_c / sheet_under)
    return np.sqrt(r_c * sheet_under) / (width * np.tanh(length / decay))


def neumann_matrix(n):
    """Graph Laplacian of a chain with insulated ends."""
    diagonal = np.full(n, 2.0)
    diagonal[[0, -1]] = 1.0
    return diags([-np.ones(n - 1), diagonal, -np.ones(n - 1)],
                 [-1, 0, 1], format="csc")


def contact_ladder(length, sheet_under=sheet, n=3000):
    """Inject one ampere at the edge; return potentials and leg currents."""
    dx = length / n
    leg = width * dx / r_c
    matrix = neumann_matrix(n) * (width / (sheet_under * dx)) + leg * eye(n)
    source = np.zeros(n)
    source[0] = 1.0
    potential = spsolve(matrix.tocsc(), source)
    edge_voltage = potential[0] + sheet_under * dx / (2 * width)
    x = (np.arange(n) + 0.5) * dx
    return x, potential, leg * potential, edge_voltage


def device_resistance(length, sheet_under):
    """Complete source-channel-drain network with one volt at the drain."""
    dx = 0.1 * UM
    nc, nl = round(contact_length / dx), round(length / dx)
    n = 2 * nc + nl
    cell_sheet = np.full(n, sheet)
    cell_sheet[:nc] = sheet_under
    cell_sheet[-nc:] = sheet_under
    link = 2 * width / (dx * (cell_sheet[:-1] + cell_sheet[1:]))
    leg = np.zeros(n)
    leg[:nc] = width * dx / r_c
    leg[-nc:] = width * dx / r_c
    diagonal = leg.copy()
    diagonal[:-1] += link
    diagonal[1:] += link
    source = np.zeros(n)
    source[-nc:] = leg[-nc:]
    matrix = diags([-link, diagonal, -link], [-1, 0, 1], format="csc")
    potential = spsolve(matrix, source)
    return 1 / np.sum(leg[:nc] * potential[:nc])


def film_contact(lateral_conductivity, length, nx, nz=16):
    """Two-dimensional film above a conducting sheet, per unit width."""
    dx, dz = length / nx, thickness / nz
    lateral = np.full(nz + 1, lateral_conductivity * dz)
    lateral[0] = 1 / sheet
    link = np.full(nz, sigma_z / dz)
    link[0] = 2 * sigma_z / dz
    diagonal = np.zeros(nz + 1)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 1 / (r_interface + dz / (2 * sigma_z))
    vertical = diags([-link, diagonal, -link], [-1, 0, 1])
    matrix = (kron(neumann_matrix(nx) / dx, diags(lateral))
              + kron(dx * eye(nx), vertical)).tocsc()
    source = np.zeros(nx * (nz + 1))
    source[0] = 1.0
    potential = spsolve(matrix, source).reshape(nx, nz + 1)[:, 0]
    x = (np.arange(nx) + 0.5) * dx
    return x, potential, potential[0] + sheet * dx / 2


# Potential, current and resistance of the distributed contact
u = contact_length / transfer
x, potential, legs, ladder_rc = contact_ladder(contact_length)
rc = contact_formula(contact_length)
profile = rc * np.cosh((contact_length - x) / transfer) / np.cosh(u)
assert np.max(np.abs(potential / profile - 1)) < 2e-5
faces = np.arange(1, len(x) + 1) * contact_length / len(x)
current = np.sinh((contact_length - faces) / transfer) / np.sinh(u)
assert np.max(np.abs(1 - np.cumsum(legs) - current)) < 2e-5
assert abs(ladder_rc / rc - 1) < 2e-5
crowding = u / np.tanh(u)
ladder_crowding = (ladder_rc / r_c) * width * contact_length
assert abs(ladder_crowding / crowding - 1) < 2e-5
share = 1 - np.sinh(u - 1) / np.sinh(u)
assert abs(np.sum(legs[x < transfer]) - share) < 1e-3  # one-cell cut
end_resistance = rc / np.cosh(u)
assert abs(potential[-1] / end_resistance - 1) < 2e-5

# Short and long contacts, and the length for a five-percent excess
short = 3 * UM
short_formula = r_c / (width * short) + sheet * short / (3 * width)
short_ladder = contact_ladder(short)[3]
assert abs(short_ladder / short_formula - 1) < 3e-4  # next series term
long_limit = np.sqrt(r_c * sheet) / width
long_x, _, long_legs, long_rc = contact_ladder(12 * transfer, n=12000)
assert abs(long_rc / long_limit - 1) < 2e-5
long_share = np.sum(long_legs[long_x < transfer])
assert abs(long_share - (1 - np.exp(-1))) < 1e-3
five_percent_length = transfer * np.arctanh(1 / 1.05)
assert abs(contact_ladder(five_percent_length)[3] / long_limit - 1.05) < 3e-5

# Transmission-line extrapolation for equal and unequal sheets
lengths = np.array([20, 40, 60, 80, 100]) * UM
intercepts = []
for factor in (1.0, 3.0):
    under = factor * sheet
    totals = [device_resistance(length, under) for length in lengths]
    slope, offset = np.polyfit(lengths, totals, 1)
    predicted = -2 * contact_formula(contact_length, under) * width / sheet
    assert abs(slope * width / sheet - 1) < 1e-4
    assert abs((-offset / slope) / predicted - 1) < 2e-4
    intercepts.append(-offset / slope)
total = device_resistance(channel_length, sheet)
channel_resistance = sheet * channel_length / width
assert abs(total / (channel_resistance + 2 * rc) - 1) < 1e-4

# Lateral film conduction: full two-dimensional calculation
g = sigma_x * thickness * sheet
top_fraction = r_interface / r_c
mean_square = (1 + top_fraction + top_fraction**2) / 3
decay_results = []
for test_g in (0.05, 0.10):
    lateral = test_g / (thickness * sheet)
    fx, fv, _ = film_contact(lateral, 14 * transfer, 1400)
    i, j = np.searchsorted(fx, [3 * transfer, 5 * transfer])
    decay = (fx[j] - fx[i]) / np.log(fv[i] / fv[j])
    squared_ratio = (decay / transfer)**2
    assert abs(squared_ratio - 1 - test_g * mean_square) < 0.1 * test_g**2
    decay_results.append((test_g, decay / transfer,
                          np.sqrt(1 + test_g * mean_square)))
film_rc = film_contact(sigma_x, contact_length, 1500)[2] / width
assert abs(film_rc / rc - 1) < g
anisotropic_ratio = sigma_x / sigma_z * (thickness / transfer)**2
assert anisotropic_ratio <= g

# Finite voltage: positive v is a source, negative v a drain
voltage_results = []
for v in (0.30, -0.30):
    mesh = np.linspace(0, 12, 400)
    guess = np.vstack((np.exp(-mesh), np.exp(-mesh)))
    solution = solve_bvp(
        lambda z, y: np.vstack((-y[1] / (1 - v * y[0]), -y[0])),
        lambda left, right: np.array([left[0] - 1, right[1]]),
        mesh, guess, tol=1e-7, max_nodes=20000)
    assert solution.success
    numerical = 1 / solution.sol(0)[1]
    formula = 1 / np.sqrt(1 - 2 * v / 3)
    assert abs(numerical / formula - 1) < 1e-5
    voltage_results.append((v, numerical, formula))
device_current = drain_voltage / total
edge_voltage = device_current * rc
source_v = edge_voltage / overdrive

# Gate dependence at fixed vertical resistivity
gate_rows = []
for gate in (6.25, 25.0, 100.0):
    gate_sheet = 1 / (mobility * gate_capacitance * gate)
    gate_transfer = np.sqrt(r_c / gate_sheet)
    finite = contact_ladder(contact_length, gate_sheet)[3]
    long_value = contact_ladder(12 * gate_transfer, gate_sheet, 6000)[3]
    assert abs(finite / contact_formula(contact_length, gate_sheet) - 1) < 5e-5
    assert abs(long_value / long_limit / np.sqrt(overdrive / gate) - 1) < 5e-5
    gate_rows.append((gate, gate_transfer, finite, long_value))

print(f"mobility = {mobility:.2f} cm^2/(V s)")
print(f"gate capacitance = {gate_capacitance*1e9:.1f} nF/cm^2")
print(f"gate overdrive = {overdrive:.1f} V")
print(f"film thickness = {thickness*1e7:.1f} nm")
print(f"vertical film conductivity = {sigma_z:.2e} S/cm")
print(f"lateral film conductivity = {sigma_x:.2e} S/cm")
print(f"contact width = {width/UM:.0f} um")
print(f"contact length = {contact_length/UM:.1f} um")
print(f"channel length = {channel_length/UM:.1f} um")
print(f"interface resistivity = {r_interface:.3f} ohm cm^2")
print(f"film resistivity contribution = {r_film:.3f} ohm cm^2")
print(f"total vertical resistivity = {r_c:.3f} ohm cm^2")
print(f"channel sheet resistance = {sheet/1e6:.3f} Mohm/square")
print(f"transfer length = {transfer/UM:.3f} um = {transfer:.3e} cm")
print(f"contact length / transfer length = {u:.3f} (no unit)")
print(f"contact resistance, formula = {rc/1e3:.3f} kohm")
print(f"contact resistance, ladder = {ladder_rc/1e3:.3f} kohm")
print(f"width-normalized contact resistance = {rc*width/1e3:.3f} kohm cm")
print(f"long-contact resistance = {long_limit/1e3:.3f} kohm")
print(f"far-end resistance = {end_resistance/1e3:.3f} kohm")
print(f"edge / mean injection density = {crowding:.3f} (no unit)")
print(f"share injected within L_T = {100*share:.2f} percent")
print(f"same share, long contact = {100*long_share:.2f} percent")
print(f"length for 5 percent excess R_C = {five_percent_length/UM:.2f} um")
print(f"3 um contact, ladder R_C = {short_ladder/1e3:.3f} kohm")
print(f"3 um contact, short-limit R_C = {short_formula/1e3:.3f} kohm")
print(f"open-channel resistance = {channel_resistance/1e3:.3f} kohm")
print(f"total device resistance = {total/1e3:.3f} kohm")
print(f"two-contact share of total = {200*rc/total:.2f} percent")
print(f"line intercept, equal sheets = {intercepts[0]/UM:.3f} um")
print(f"line intercept, R_k = 3 R_sh = {intercepts[1]/UM:.3f} um")
print(f"film / channel sheet conductance g = {g:.5f} (no unit)")
print(f"film-top potential fraction s = {top_fraction:.3f} (no unit)")
print(f"two-dimensional film R_C = {film_rc/1e3:.3f} kohm")
print(f"film R_C deviation = {100*(film_rc/rc-1):.4f} percent")
for test_g, numerical, formula in decay_results:
    print(f"g={test_g:.2f}: decay/L_T 2D={numerical:.5f}, "
          f"formula={formula:.5f} (no unit)")
print(f"drain voltage = {drain_voltage:.2f} V")
print(f"device current = {device_current*1e6:.3f} uA")
print(f"source-contact voltage = {edge_voltage*1e3:.2f} mV")
print(f"source voltage / overdrive = {source_v:.5f} (no unit)")
print(f"long-contact voltage correction = "
      f"{100*((1-2*source_v/3)**-0.5-1):.4f} percent")
for v, numerical, formula in voltage_results:
    print(f"v={v:+.2f}: R_C/R_C0 BVP={numerical:.5f}, "
          f"formula={formula:.5f} (no unit)")
for gate, length, finite, long_value in gate_rows:
    print(f"overdrive {gate:.2f} V: L_T={length/UM:.2f} um, "
          f"R_C={finite/1e3:.3f} kohm, long={long_value/1e3:.3f} kohm")
print("tests ok")
```

Printed output:

```
mobility = 0.50 cm^2/(V s)
gate capacitance = 40.0 nF/cm^2
gate overdrive = 25.0 V
film thickness = 30.0 nm
vertical film conductivity = 4.00e-06 S/cm
lateral film conductivity = 4.00e-04 S/cm
contact width = 1000 um
contact length = 15.0 um
channel length = 50.0 um
interface resistivity = 1.250 ohm cm^2
film resistivity contribution = 0.750 ohm cm^2
total vertical resistivity = 2.000 ohm cm^2
channel sheet resistance = 2.000 Mohm/square
transfer length = 10.000 um = 1.000e-03 cm
contact length / transfer length = 1.500 (no unit)
contact resistance, formula = 22.096 kohm
contact resistance, ladder = 22.096 kohm
width-normalized contact resistance = 2.210 kohm cm
long-contact resistance = 20.000 kohm
far-end resistance = 9.393 kohm
edge / mean injection density = 1.657 (no unit)
share injected within L_T = 75.53 percent
same share, long contact = 63.21 percent
length for 5 percent excess R_C = 18.57 um
3 um contact, ladder R_C = 68.655 kohm
3 um contact, short-limit R_C = 68.667 kohm
open-channel resistance = 100.000 kohm
total device resistance = 144.192 kohm
two-contact share of total = 30.65 percent
line intercept, equal sheets = -22.096 um
line intercept, R_k = 3 R_sh = -35.028 um
film / channel sheet conductance g = 0.00240 (no unit)
film-top potential fraction s = 0.625 (no unit)
two-dimensional film R_C = 22.084 kohm
film R_C deviation = -0.0546 percent
g=0.05: decay/L_T 2D=1.01673, formula=1.01666 (no unit)
g=0.10: decay/L_T 2D=1.03330, formula=1.03305 (no unit)
drain voltage = 0.50 V
device current = 3.468 uA
source-contact voltage = 76.62 mV
source voltage / overdrive = 0.00306 (no unit)
long-contact voltage correction = 0.1023 percent
v=+0.30: R_C/R_C0 BVP=1.11803, formula=1.11803 (no unit)
v=-0.30: R_C/R_C0 BVP=0.91287, formula=0.91287 (no unit)
overdrive 6.25 V: L_T=5.00 um, R_C=40.199 kohm, long=40.000 kohm
overdrive 25.00 V: L_T=10.00 um, R_C=22.096 kohm, long=20.000 kohm
overdrive 100.00 V: L_T=20.00 um, R_C=15.744 kohm, long=10.000 kohm
tests ok
```
